How much acid does a draining vertical wafer carry into the rinse, and how does it scale?

I lift a 300 mm wafer vertically out of concentrated sulfuric acid and hold it for 10 s before the rinse. How much liquid goes with it? How does that depend on time, size and viscosity, and where do the starting thickness, surface tension and inertia begin to matter?

Answer

Take a rectangular plate of height L first; the disc follows from it strip by strip.

Model

Let z run down from the top edge and y out from the wall, and let a prime mean ∂/∂z. At t = 0 each face carries a wetting film at rest, of uniform thickness h₀. The liquid is Newtonian, incompressible and nonvolatile, with constant density ρ, viscosity μ and surface tension σ. Nothing enters at the top, and liquid reaching the lower edge leaves freely. Write ν = μ/ρ and ℓ² = σ/(ρg).

The acid is represented by a model liquid with assumed values ρ = 1800 kg/m³, μ = 0.025 Pa·s and σ = 0.05 N/m, and an assumed h₀ = 300 µm. All numbers belong to this model, with g = 9.81 m/s², L = 300 mm and t = 10 s.

In a film of thickness h and small slope the gauge pressure is −σh″. The downward velocity u and outward velocity v obey

∂u/∂t + uu′ + v ∂u/∂y = g(1 + ℓ²h‴) + ν ∂²u/∂y²,   (1)

with no slip at y = 0 and no shear at y = h. The flux per unit width, q = ∫u dy, satisfies ∂h/∂t + q′ = 0.

Without inertia and surface tension, u = (g/ν)(hy − y²/2) and q = gh³/(3ν), so

∂h/∂t + (gh²/ν)h′ = 0.   (2)

Dimensional analysis

Balancing the two terms of (2) over the height L gives the thickness scale

H = √(νL/(gt)) = 206 µm.

The mean thickness ⟨h⟩ depends on L, t, h₀, ρ, μ, σ and g. Eight quantities in three dimensions form five groups, so ⟨h⟩/H is a function of four:

• drainage: τ = (h₀/H)² = gh₀²t/(νL) = 2.12
• surface tension: S = ℓ²H/L³ = 2.16 × 10⁻⁸
• inertia: A = H²/(νt) = L/(gt²) = 3.06 × 10⁻⁴
• slope: H/L = 6.87 × 10⁻⁴

Equation (1) presupposes H/L ≪ 1. Equation (2) also takes S and A to zero, leaving τ.

Small and large τ

By (2), each thickness travels downward at speed gh²/ν. All thicknesses between 0 and h₀ start from the top edge, so h is the smaller of h₀ and

η = √(νz/(gt)).

The thinned region ends at z₀ = gh₀²t/ν = τL. Averaging over the plate gives, on each face,

⟨h⟩ = h₀(1 − τ/3) for τ ≤ 1,   (3)

⟨h⟩ = (2/3)H = (2/3)√(μL/(ρgt)) for τ ≥ 1.   (4)

The two branches join with equal value and slope. Once τ exceeds 1, the starting thickness has dropped out. Since h ≤ η, (4) is also an upper bound on the solution of (2) for any h₀.

Setting τ = 1 locates the crossover in each parameter, with the others held fixed:

• Time: t₀ = νL/(gh₀²) = 4.72 s. Before it the mean falls linearly; after it, as 1/√t.
• Height: L₀ = gh₀²t/ν = 636 mm. Shorter plates have ⟨h⟩ ∝ √L; taller ones have h₀(1 − L₀/(3L)).
• Viscosity: μ₀ = ρgh₀²t/L = 0.0530 Pa·s. Below it ⟨h⟩ ∝ √μ; above it ⟨h⟩ = h₀(1 − μ₀/(3μ)). Density enters through the ratio μ/ρ.
• Starting thickness: h₀ = H. Thinner films keep h₀(1 − h₀²/(3H²)); thicker ones all reach (2/3)H.

Your setting has τ > 1, and the plate carries ⟨h⟩ = 137 µm.

Surface tension

To correct (4), put h = η + δ and add a small flux q₁ to gh³/(3ν). Because gη²/ν = z/t, the first-order equation is

∂δ/∂t + (zδ/t)′ = −q₁′.   (5)

We seek solutions that keep no memory of h₀, so that δ/η depends on the local value of the small group.

For surface tension that value is s = ℓ²η/z³. The factor 1 + ℓ²h‴ in (1), with η‴ = 3η/(8z³), gives q₁ = ηzs/(8t). For δ proportional to ηs, which varies as 1/(z²t), equation (5) reads −2δ/t = ηs/(8t). A term proportional to ηs^(1/3), which varies as z^(−1/3)t^(−2/3), makes the left side of (5) vanish and can be added. Thus

δ = η(cs^(1/3) − s/16),

where (5) leaves the constant c undetermined.

The total change in flux is zδ/t + q₁ = (ηz/t)(cs^(1/3) + s/16), whose two terms fall as t^(−5/3) and 1/t². If the film eventually drains completely, the liquid above z = L equals the flux there integrated over all later times. Hence, to order S^(1/3),

⟨h⟩ ≈ (2/3)H[1 + (9/4)cS^(1/3)].

The relative correction is the undetermined factor 9c/4 times S^(1/3) = 0.0028. The crossover s = 1 lies at a distance

z₁ = (ℓ⁴ν/(gt))^(1/5) = 0.258 mm

below the top. Since S = (z₁/L)^(5/2), the expansion requires L ≫ z₁.

Inertia

Insert the leading u and v = −gh′y²/(2ν) on the left of (1), and eliminate ∂h/∂t with (2). The acceleration becomes (g/ν)²hh′(y²/2 − hy). Equating it to ν ∂²u₁/∂y² and applying the boundary conditions gives

u₁ = (g²hh′/ν³)(y⁴/24 − hy³/6 + h³y/3),

q₁ = (2/15)g²h⁶h′/ν³.

With h = η and the local group a = z/(gt²), this is q₁ = ηza/(15t). A term proportional to ηa makes the left side of (5) vanish, so a logarithm is needed. For δ = ηa(α ln a + β), equation (5) reads −αηa/t = −ηa/(6t). Thus α = 1/6, while β is left undetermined at this order. Averaging over z gives

⟨h⟩ = (2/3)H[1 − (A/10) ln(1/A) + O(A)].

The logarithmic term lowers the mean by a fraction 2.5 × 10⁻⁴. The group A reaches 1 at t = √(L/g) = 0.175 s, well before t₀.

For the opposite limit, consider the start of the motion while the lower edge still lies in the flat part of the film. There ∂u/∂t = g + ν ∂²u/∂y² and d⟨h⟩/dt = −q/L. Expanding u in the modes sin ky, with k = (n + 1/2)π/h₀ and integer n ≥ 0, gives

q = (g/(νh₀)) Σ (2/k⁴)[1 − exp(−νk²t)].

The sums of 2/k², 2/k⁴ and 2/k⁶ are h₀², h₀⁴/3 and (2/15)h₀⁶. For t ≪ h₀²/ν, therefore, q ≈ gh₀t, which is free fall, and ⟨h⟩ ≈ h₀(1 − A⁻¹/2). For t ≫ h₀²/ν, integrating q over time returns (3) with t delayed by (2/5)h₀²/ν = 2.59 ms.

The round wafer

In the limit described by (2) there is no sideways flow, so each vertical strip drains as a plate of its own height. On a disc of diameter L, the strip at distance xL/2 from the vertical diameter has height L√(1 − x²).

For τ ≪ 1, each strip taller than z₀ has lost h₀z₀/3 per unit width. The shorter strips occupy a fraction of order τ² of the width, so

⟨h⟩ = h₀[1 − 4τ/(3π) + O(τ³)].

For τ ≥ 1, every strip obeys (4) and holds (2/3)HL(1 − x²)^(3/4) per unit width. Integrating over −1 ≤ x ≤ 1 and dividing by the area πL²/4 gives ⟨h⟩ = CH, where

C = (4/(3π)) ∫(1 − x²)^(3/4) dx = 4Γ(7/4)/(3√π Γ(9/4)) = 0.610.

This coefficient replaces the plate's 2/3. The two faces together carry

V = (π/2)C L² √(μL/(ρgt)).

For the model acid after 10 s, the mean thickness on the wafer is 126 µm and the carry-over is V = 17.8 mL. It scales as L^(5/2)√(μ/(ρt)), so halving it takes four times the drainage time, 40 s.